**XX chain as free fermions: ground energy and magnetization curve**

For $H=J\sum_j(S^x_jS^x_{j+1}+S^y_jS^y_{j+1})-h\sum_jS^z_j$ with spin one-half, $J>0$ and Zeeman energy $h$, the infinite chain at zero temperature has energy $-J/\pi$ per site at $h=0$ and magnetization $m=\arcsin(h/J)/\pi$ per site for $|h|\le J$. The program builds the spin and Jordan-Wigner operators on 8 sites as matrices and asserts the anticommutation rules, the equality of the two Hamiltonians and the agreement of all 256 levels with sums over fermion levels. It diagonalizes the spin Hamiltonian of a 12-site ring for every number of up spins and asserts the closed formulas for the lowest energies and the step fields, the last of which is $J$. For the infinite chain it asserts the energy in a field against quadrature, and the magnetization and susceptibility against numerical derivatives of that energy. Counting levels of an open hopping chain of 4000 sites gives an exponent that is asserted to equal 1/2 within 0.02, a tolerance set by counting whole levels, for the approach to saturation, where $1/2-m\approx\sqrt{2(1-h/J)}/\pi$. The output lists the ring's staircase beside the infinite-chain curve and shows that the square-root law is within 1% of the full deficit at $h=0.9\,J$.

## Program and output

```python
"""
XX spin-1/2 ring as free fermions: ground energy and magnetization curve.

H = J sum_j (Sx_j Sx_{j+1} + Sy_j Sy_{j+1}) - h sum_j Sz_j,  J > 0, L even.
Results under test (L -> infinity, zero temperature):
  energy per site at h = 0:  -J/pi
  magnetization per site:    m = arcsin(h/J)/pi for |h| <= J
  near saturation:           1/2 - m ~ sqrt(2 (1 - h/J))/pi
Symbols: L sites, M up spins (= fermions), h Zeeman energy, k momentum,
delta = 1 - h/J, chi = dm/dh. Energies are in units of J unless labelled.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigvalsh, eigvalsh_tridiagonal
from scipy.optimize import brentq

J = 1.0

# ---------- spin operators and Jordan-Wigner fermions as matrices ----------
# One-site basis order: (down, up), so a set bit means an up spin.
RAISE = np.array([[0.0, 0.0], [1.0, 0.0]])
LOWER = RAISE.T
SX = (RAISE + LOWER) / 2
SY = (RAISE - LOWER) / 2j
SIGN = np.diag([1.0, -1.0])          # 1 - 2n on one site
ONE = np.eye(2)


def product_operator(factors):
    result = np.eye(1)
    for factor in factors:
        result = np.kron(result, factor)
    return result


def on_site(operator, site, size):
    return product_operator(
        [operator if j == site else ONE for j in range(size)])


def spin_ring(size):
    """Zero-field Hamiltonian straight from the Sx and Sy matrices."""
    sx = [on_site(SX, j, size) for j in range(size)]
    sy = [on_site(SY, j, size) for j in range(size)]
    total = sum(sx[j] @ sx[(j + 1) % size] + sy[j] @ sy[(j + 1) % size]
                for j in range(size))
    assert np.max(np.abs(np.imag(total))) < 1e-13
    return J * np.real(total)


def sector_matrix(size, ups):
    """Zero-field spin Hamiltonian restricted to a fixed number of up spins."""
    states = [s for s in range(2**size) if bin(s).count("1") == ups]
    index = {s: i for i, s in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for s in states:
        for j in range(size):
            i = (j + 1) % size
            if (s >> j) & 1 != (s >> i) & 1:
                matrix[index[s ^ (1 << j) ^ (1 << i)], index[s]] += J / 2
    return matrix


def momenta(size, ups):
    shift = 0.0 if ups % 2 == 1 else 0.5
    return 2 * np.pi * (np.arange(size) + shift) / size


small = 8
fermion = [product_operator([SIGN] * j + [LOWER] + [ONE] * (small - j - 1))
           for j in range(small)]
identity = np.eye(2**small)
for a in range(small):
    for b in range(small):
        ca, cb = fermion[a], fermion[b]
        assert np.allclose(ca @ cb + cb @ ca, 0)
        assert np.allclose(ca @ cb.T + cb.T @ ca, identity * (a == b))

parity = product_operator([SIGN] * small)
hopping = sum(fermion[j].T @ fermion[j + 1] for j in range(small - 1))
hopping = hopping - parity @ fermion[-1].T @ fermion[0]
fermion_ring = J / 2 * (hopping + hopping.T)
spin_matrix = spin_ring(small)
mapping_error = np.max(np.abs(spin_matrix - fermion_ring))
assert mapping_error < 1e-12

# ---------- complete spectrum: spins against fermion occupations ----------
up_count = np.array([bin(s).count("1") for s in range(2**small)])
spectrum_error = 0.0
for ups in range(small + 1):
    chosen = np.where(up_count == ups)[0]
    block = spin_matrix[np.ix_(chosen, chosen)]
    assert np.allclose(block, sector_matrix(small, ups))
    spin_levels = eigvalsh(block)
    band = J * np.cos(momenta(small, ups))
    filled = np.sort([sum(c) for c in combinations(band, ups)])
    spectrum_error = max(spectrum_error, np.max(np.abs(spin_levels - filled)))
    # Reversing the sign of J leaves the spectrum unchanged for even size.
    assert np.allclose(spin_levels, np.sort(-spin_levels), atol=1e-11)
assert spectrum_error < 1e-11

# ---------- 12-site ring: lowest energy for each number of up spins --------
L = 12
sector_energy = np.array([eigvalsh(sector_matrix(L, M))[0]
                          for M in range(L + 1)])
M_all = np.arange(L + 1)
sector_formula = -J * np.sin(np.pi * M_all / L) / np.sin(np.pi / L)
assert np.allclose(sector_energy, sector_formula, atol=1e-10)
step_field = np.diff(sector_energy)
step_formula = (-J * np.cos(np.pi * (M_all[:-1] + 0.5) / L)
                / np.cos(np.pi / (2 * L)))
assert np.allclose(step_field, step_formula, atol=1e-10)
assert np.all(np.diff(step_field) > 0)
assert abs(step_field[-1] - J) < 1e-10


def ring_magnetization(field):
    return np.argmin(sector_energy - field * M_all) / L - 0.5


# ---------- infinite chain: quadrature and numerical derivatives ----------
def energy_by_quadrature(field):
    edge = brentq(lambda k: J * np.cos(k) - field, 0, np.pi, xtol=1e-14)
    area = quad(lambda k: J * np.cos(k) - field, edge, np.pi,
                epsabs=1e-13, epsrel=1e-13)[0]
    return area / np.pi + field / 2


def energy_formula(field):
    return -(np.sqrt(J**2 - field**2) + field * np.arcsin(field / J)) / np.pi


def magnetization(field):
    return np.arcsin(field / J) / np.pi


def susceptibility(field):
    return 1 / (np.pi * np.sqrt(J**2 - field**2))


energy_infinite = energy_by_quadrature(0.0)
assert abs(energy_infinite + J / np.pi) < 1e-11
step = 1e-3
for field in (0.0, 0.25, 0.5, 0.75, 0.9):
    low, mid, high = (energy_by_quadrature(field + s * step)
                      for s in (-1, 0, 1))
    assert abs(mid - energy_formula(field)) < 1e-11
    # Tolerances cover the truncation error of the central differences.
    assert abs(-(high - low) / (2 * step) - magnetization(field)) < 2e-6
    assert abs(-(high - 2 * mid + low) / step**2
               - susceptibility(field)) < 2e-5

# ---------- approach of the ring energy to the infinite chain ----------
ring_energies = {}
for size in (12, 100, 1000):
    levels = np.sort(J * np.cos(momenta(size, size // 2)))
    ring_energies[size] = np.sum(levels[:size // 2]) / size
assert abs(ring_energies[12] - sector_energy[6] / 12) < 1e-11
scaled_correction = (ring_energies[100] - energy_infinite) * 100**2
assert abs(scaled_correction + np.pi * J / 6) < 1e-3

# ---------- level counting on a long open hopping chain ----------
long_size = 4000
open_levels = eigvalsh_tridiagonal(np.zeros(long_size),
                                   np.full(long_size - 1, J / 2))


def counted_magnetization(field):
    return np.count_nonzero(open_levels < field) / long_size - 0.5


fields = (0.0, 0.25, 0.5, 0.75, 0.9, 0.99)
for field in fields:
    # One level more or less changes the counted m by 1/size.
    assert abs(counted_magnetization(field)
               - magnetization(field)) < 1.5 / long_size
    assert abs(ring_magnetization(field) - magnetization(field)) <= 1 / L
assert counted_magnetization(1.001 * J) == 0.5
assert ring_magnetization(1.001 * J) == 0.5

deficit_far = 0.5 - counted_magnetization(J * (1 - 1e-2))
deficit_near = 0.5 - counted_magnetization(J * (1 - 1e-4))
exponent = np.log(deficit_far / deficit_near) / np.log(100)
assert abs(exponent - 0.5) < 0.02     # whole-level counting limits accuracy


def leading_deficit(delta):
    return np.sqrt(2 * delta) / np.pi


ratio = (0.5 - magnetization(J * 0.99)) / leading_deficit(0.01)
assert abs((ratio - 1) / 0.01 - 1 / 12) < 3e-4

# ---------- conversion for round model parameters ----------
J_hartree = 1e-5
g_factor = 2.0
hartree_joule = constants.physical_constants["Hartree energy"][0]
bohr_magneton = constants.physical_constants["Bohr magneton"][0]
energy_hartree = energy_infinite * J_hartree
energy_microev = energy_hartree * hartree_joule / constants.e * 1e6
saturation_tesla = J_hartree * hartree_joule / (g_factor * bohr_magneton)

# ---------- printed results ----------
print("Energies and fields h in units of J; m is dimensionless")
print(f"8-site ring: largest matrix mismatch spin/fermion = "
      f"{mapping_error:.1e} J")
print(f"8-site ring: largest mismatch over all {2**small} levels = "
      f"{spectrum_error:.1e} J")
print("12-site ring, diagonalized spin Hamiltonian at h = 0:")
for M in range(6, L + 1):
    print(f"  M = {M:2d}  m = {M / L - 0.5:.4f}  "
          f"lowest energy = {sector_energy[M] + 0.0:.5f} J")
print("12-site ring, fields of the magnetization steps:")
for M in range(6, L):
    print(f"  M = {M:2d} -> {M + 1:2d} at h = {step_field[M]:.5f} J")
print("Ground energy per site at h = 0:")
for size, value in ring_energies.items():
    print(f"  L = {size:4d}: {value:.7f} J")
print(f"  infinite chain: {energy_infinite:.7f} J")
print(f"  (difference from infinite chain) * L^2 at L = 100: "
      f"{scaled_correction:.4f} J")
print("Infinite chain and 12-site ring in a field:")
for field in fields:
    print(f"  h = {field:.2f} J: m = {magnetization(field):.5f}, "
          f"ring m = {ring_magnetization(field):.4f}, "
          f"e = {energy_formula(field):.5f} J, "
          f"chi = {susceptibility(field):.4f} /J")
print("Deficit 1/2 - m near saturation, delta = 1 - h/J:")
for delta in (0.1, 0.01, 0.001):
    full = 0.5 - magnetization(J * (1 - delta))
    print(f"  delta = {delta:.3f}: full = {full:.6f}, square-root law = "
          f"{leading_deficit(delta):.6f}, "
          f"ratio = {full / leading_deficit(delta):.6f}")
print(f"Exponent from level counting, open chain of {long_size} sites: "
      f"{exponent:.3f}")
print(f"Model parameters: J = {J_hartree:.1e} hartree, g = {g_factor:.1f}")
print(f"Ground energy per site = {energy_hartree:.4e} hartree "
      f"= {energy_microev:.2f} micro-eV")
print(f"Saturation field B = {saturation_tesla:.4f} T")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Energies and fields h in units of J; m is dimensionless
8-site ring: largest matrix mismatch spin/fermion = 0.0e+00 J
8-site ring: largest mismatch over all 256 levels = 3.6e-15 J
12-site ring, diagonalized spin Hamiltonian at h = 0:
  M =  6  m = 0.0000  lowest energy = -3.86370 J
  M =  7  m = 0.0833  lowest energy = -3.73205 J
  M =  8  m = 0.1667  lowest energy = -3.34607 J
  M =  9  m = 0.2500  lowest energy = -2.73205 J
  M = 10  m = 0.3333  lowest energy = -1.93185 J
  M = 11  m = 0.4167  lowest energy = -1.00000 J
  M = 12  m = 0.5000  lowest energy = 0.00000 J
12-site ring, fields of the magnetization steps:
  M =  6 ->  7 at h = 0.13165 J
  M =  7 ->  8 at h = 0.38599 J
  M =  8 ->  9 at h = 0.61401 J
  M =  9 -> 10 at h = 0.80020 J
  M = 10 -> 11 at h = 0.93185 J
  M = 11 -> 12 at h = 1.00000 J
Ground energy per site at h = 0:
  L =   12: -0.3219753 J
  L =  100: -0.3183623 J
  L = 1000: -0.3183104 J
  infinite chain: -0.3183099 J
  (difference from infinite chain) * L^2 at L = 100: -0.5237 J
Infinite chain and 12-site ring in a field:
  h = 0.00 J: m = 0.00000, ring m = 0.0000, e = -0.31831 J, chi = 0.3183 /J
  h = 0.25 J: m = 0.08043, ring m = 0.0833, e = -0.32831 J, chi = 0.3287 /J
  h = 0.50 J: m = 0.16667, ring m = 0.1667, e = -0.35900 J, chi = 0.3676 /J
  h = 0.75 J: m = 0.26995, ring m = 0.2500, e = -0.41300 J, chi = 0.4812 /J
  h = 0.90 J: m = 0.35643, ring m = 0.3333, e = -0.45954 J, chi = 0.7303 /J
  h = 0.99 J: m = 0.45495, ring m = 0.4167, e = -0.49530 J, chi = 2.2564 /J
Deficit 1/2 - m near saturation, delta = 1 - h/J:
  delta = 0.100: full = 0.143566, square-root law = 0.142353, ratio = 1.008527
  delta = 0.010: full = 0.045053, square-root law = 0.045016, ratio = 1.000835
  delta = 0.001: full = 0.014236, square-root law = 0.014235, ratio = 1.000083
Exponent from level counting, open chain of 4000 sites: 0.500
Model parameters: J = 1.0e-05 hartree, g = 2.0
Ground energy per site = -3.1831e-06 hartree = -86.62 micro-eV
Saturation field B = 2.3505 T
ALL CHECKS PASSED
```
